**Numerical test of the neutral 60 degree S-wall orientation**

For domains polarized along [110] and [011], the program tests the wall normal $(1,r,1)$ with $r=2e_{12}/(e_{11}-e_{33})$, where $e_{ij}$ is the spontaneous strain of the [110] domain on cubic axes. It diagonalizes the strain difference for all 24 pairs at 60 degrees and all 24 at 120 degrees, with six random strain sets, and asserts the derived normals and bound charges. It also asserts the special case $r=-1$, in which both compatible planes of a 120 degree pair are neutral. At finite strain it finds the planes from eigenvectors, constructs the rotation that joins the domains, and asserts continuity and neutrality. Further assertions cover the electrostrictive formula for $r$ and the elastic energy of tilted neutral planes, which is minimized over all uniform layer strains. For rough potassium niobate lattice parameters the output gives $r=0.271$ and a wall 10.8 degrees from (101). Changing a single lattice edge by 0.0005 nm moves this angle by up to about 2.4 degrees.

## Verification by program

```python
"""Orientation of the neutral 60 degree wall (S-wall) in an orthorhombic perovskite.

Result under test: for polarizations along [110] and [011] the stress-free and
uncharged wall has the normal (1, r, 1), r = 2*e12/(e11 - e33), where e is the
spontaneous strain of the [110] domain on cubic axes.
For finite strain, with orthorhombic edges Lp (polar), Lt (transverse), Lc:
    r = 2*(Lp^2 - Lt^2)/(Lp^2 + Lt^2 - 4*Lc^2).
Other symbols: s = e11 - e33, d = e12, g = sqrt(s^2 + 2 d^2),
G = shear modulus, U = stretch tensor, R = rotation that joins the domains.
"""
import itertools
import numpy as np
from scipy.optimize import minimize_scalar


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v)


def misalignment(u, v):
    """Sine of the angle between two undirected lines."""
    return np.linalg.norm(np.cross(unit(u), unit(v)))


def domain_strain(p, e11, e12, e33):
    """Strain of the domain polarized along p, a vector of type <110>."""
    p = np.asarray(p, dtype=float)
    strain = e12 * np.outer(p, p)
    np.fill_diagonal(strain, np.where(p != 0, e11, e33))
    return strain


def planes_from_eigenvectors(difference):
    """Normals of the two planes on which a quadratic form vanishes."""
    w, v = np.linalg.eigh(difference)
    assert abs(w[1]) < 1e-9 * max(abs(w[0]), abs(w[2]))
    low, high = np.sqrt(-w[0]) * v[:, 0], np.sqrt(w[2]) * v[:, 2]
    return [low + high, low - high]


# --- All domain pairs: diagonalization against the derived normals ---
directions = [np.array(p) for p in itertools.product((-1, 0, 1), repeat=3)
              if np.dot(p, p) == 2]
rng = np.random.default_rng(4)
pair_count = {1: 0, -1: 0}
for trial in range(6):
    e11, e12, e33 = rng.uniform(-0.01, 0.01, 3)
    s_trial = e11 - e33
    for p, q in itertools.combinations(directions, 2):
        overlap = int(np.dot(p, q))
        if overlap not in (1, -1):
            continue
        normals = planes_from_eigenvectors(
            domain_strain(p, e11, e12, e33) - domain_strain(q, e11, e12, e33))
        charges = [abs(np.dot(p - q, unit(n))) for n in normals]
        neutral = int(np.argmin(charges))
        if overlap == 1:
            shared = np.where(p * q != 0, p, 0)
            expected = s_trial * (p + q - 2 * shared) + 2 * e12 * shared
            other_charge = np.sqrt(2)
            assert misalignment(normals[1 - neutral], p - q) < 1e-7
        else:
            expected = p + q          # fixed plane of type {110}
            other_charge = (2 * abs(s_trial + 2 * e12)
                            / np.sqrt(2 * s_trial**2 + 4 * e12**2))
            assert np.count_nonzero(expected) == 2
        assert charges[neutral] < 1e-7
        assert abs(charges[1 - neutral] - other_charge) < 1e-7
        assert misalignment(normals[neutral], expected) < 1e-7
        if trial == 0:
            pair_count[overlap] += 1

# Accidental case r = -1: both planes of a 120 degree pair are neutral
p, q = np.array([1, 1, 0]), np.array([0, -1, -1])
special = planes_from_eigenvectors(domain_strain(p, 0.003, -0.002, -0.001)
                                   - domain_strain(q, 0.003, -0.002, -0.001))
assert misalignment(special[0], special[1]) > 0.5
assert max(abs(np.dot(p - q, unit(n))) for n in special) < 1e-7

# --- Electrostriction: contraction of the full fourth-rank tensor ---


def electrostrictive_strain(P, Q11, Q12, Q44):
    Q = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            if i == j:
                Q[i, i, i, i] = Q11
            else:
                Q[i, i, j, j] = Q12
                Q[i, j, i, j] = Q[i, j, j, i] = Q44 / 4
    return np.einsum("ijkl,k,l->ij", Q, P, P)


def neutral_ratio(strain_1, strain_2, jump):
    normals = planes_from_eigenvectors(strain_1 - strain_2)
    n = min(normals, key=lambda v: abs(np.dot(jump, unit(v))))
    return n[1] / n[0]


p1, p2 = unit([1, 1, 0]), unit([0, 1, 1])
Q11, Q12, Q44 = 0.12, -0.05, 0.05       # round model values, m^4/C^2
ratio_by_P = []
for size in (0.2, 0.4):                 # C/m^2
    ratio_by_P.append(neutral_ratio(
        electrostrictive_strain(size * p1, Q11, Q12, Q44),
        electrostrictive_strain(size * p2, Q11, Q12, Q44), p1 - p2))
assert np.allclose(ratio_by_P, Q44 / (Q11 - Q12), rtol=1e-7)
isotropic_ratio = neutral_ratio(
    electrostrictive_strain(p1, Q11, Q12, 2 * (Q11 - Q12)),
    electrostrictive_strain(p2, Q11, Q12, 2 * (Q11 - Q12)), p1 - p2)
assert abs(isotropic_ratio - 2) < 1e-7

# --- Worked example: rough values for orthorhombic potassium niobate ---
Lp, Lt, Lc = 0.5720, 0.5695, 0.3970     # nm
P0 = 40.0                               # microcoulomb/cm^2
G = 80e9                                # Pa, isotropic estimate
lame = 80e9                             # Pa, isotropic estimate
wall_slope = 0.010                      # J/m^2 per radian, assumed


def exact_ratio(polar, transverse, third):
    return (2 * (polar**2 - transverse**2)
            / (polar**2 + transverse**2 - 4 * third**2))


def tilt_from_101(ratio):
    return np.arctan(ratio / np.sqrt(2))


r = exact_ratio(Lp, Lt, Lc)
n = unit([1, r, 1])
a_cubic = (Lp * Lt * Lc / 2) ** (1 / 3)
t1, z = unit([1, -1, 0]), np.array([0., 0., 1.])
U1 = (Lp / np.sqrt(2) * np.outer(p1, p1) + Lt / np.sqrt(2) * np.outer(t1, t1)
      + Lc * np.outer(z, z)) / a_cubic
swap_xz = np.eye(3)[::-1]
U2 = swap_xz @ U1 @ swap_xz
pc_edge = np.sqrt(Lp**2 + Lt**2) / 2
pc_angle = np.degrees(2 * np.arctan(Lt / Lp))

# Finite deformation: planes from eigenvectors in the deformed domain 1
U1_inv = np.linalg.inv(U1)
relative_metric = U1_inv @ U2 @ U2 @ U1_inv
finite_normals = [U1 @ m for m in
                  planes_from_eigenvectors(relative_metric - np.eye(3))]
assert min(misalignment(m, n) for m in finite_normals) < 1e-7
assert min(misalignment(m, [1, 0, -1]) for m in finite_normals) < 1e-7

# Rotation built from material lines in the wall, then checked on both lines
line_u = unit([1, 0, -1])
line_v = np.cross(n, line_u)


def wall_frame(U):
    first = unit(U @ line_u)
    normal = unit(np.cross(U @ line_u, U @ line_v))
    return np.column_stack([first, np.cross(normal, first), normal])


R = wall_frame(U1) @ wall_frame(U2).T
jump = R @ U2 - U1
assert np.linalg.norm(jump @ line_u) < 1e-12
assert np.linalg.norm(jump @ line_v) < 1e-12
deformed_normal = unit(U1_inv @ n)
assert abs(np.dot(deformed_normal, p1 - R @ p2)) < 1e-12
rotation = np.arccos((np.trace(R) - 1) / 2)
shear = np.linalg.norm(jump @ n)
polar_angle = np.degrees(np.arccos(np.dot(p1, R @ p2)))

# Small-strain values and their agreement with finite deformation
e1, e2 = U1 - np.eye(3), U2 - np.eye(3)
s, d = e1[0, 0] - e1[2, 2], e1[0, 1]
g = np.sqrt(s**2 + 2 * d**2)
r_small = 2 * d / s
assert abs(r_small / r - 1) < 0.02      # corrections are of order strain
assert abs(shear / (2 * g) - 1) < 0.03
assert abs(rotation / g - 1) < 0.03
angle_S = tilt_from_101(r)
angle_small = tilt_from_101(r_small)
deformed_angle = np.arccos(np.dot(deformed_normal, unit(U1_inv @ [1, 0, 1])))

# --- Elastic energy of neutral planes, minimized over uniform layer strains ---


def sym(a, b):
    return (np.outer(a, b) + np.outer(b, a)) / 2


def layer_terms(x):
    return np.sqrt(0.5) * np.append(np.sqrt(G) * x.ravel(),
                                    np.sqrt(lame / 2) * np.trace(x))


def plane_normal(angle):
    return (np.cos(angle) * unit([1, 0, 1])
            + np.sin(angle) * np.array([0., 1., 0.]))


def laminate_energy(angle):
    """Minimum mean energy density of two equal layers, J/m^3."""
    normal = plane_normal(angle)
    axes = np.eye(3)
    columns = []
    for i in range(3):
        for j in range(i, 3):
            common = sym(axes[i], axes[j])
            columns.append(np.append(layer_terms(common), layer_terms(common)))
    for i in range(3):
        half = sym(axes[i], normal) / 2
        columns.append(np.append(layer_terms(half), layer_terms(-half)))
    matrix = np.column_stack(columns)
    target = np.append(layer_terms(e1), layer_terms(e2))
    solution = np.linalg.lstsq(matrix, target, rcond=None)[0]
    return np.sum((matrix @ solution - target) ** 2)


for offset in (-0.9, -0.2, 0.05, 0.4, 1.2):
    predicted = G * (g * np.sin(offset))**2 / 2
    assert abs(laminate_energy(angle_small + offset) / predicted - 1) < 1e-7
energy_101 = laminate_energy(0.0)
assert laminate_energy(angle_small) < 1e-12 * energy_101

# Wall-energy slope against elastic stiffness
shifts = {}
for thickness in (1e-6, 20e-9):
    found = minimize_scalar(
        lambda x: wall_slope * x + thickness * laminate_energy(angle_small + x),
        bounds=(-0.1, 0.1), method="bounded", options={"xatol": 1e-9})
    estimate = wall_slope / (G * g**2 * thickness)
    assert abs(-found.x / estimate - 1) < 0.01
    shifts[thickness] = np.degrees(-found.x)

# Nearest plane (h k h) with indices up to 4
low_index = min(((h, k) for h in range(1, 5) for k in range(0, 5)),
                key=lambda hk: misalignment([hk[0], hk[1], hk[0]], n))
low_miss = np.degrees(np.arcsin(
    misalignment([low_index[0], low_index[1], low_index[0]], n)))

# Bound charges, in the units of P0
one_degree = np.radians(1)
tilted = np.cos(one_degree) * n + np.sin(one_degree) * line_u
charge_tilted = P0 * abs(np.dot(p1 - p2, tilted))
charge_rejected = P0 * abs(np.dot(p1 - p2, line_u))
charge_120 = P0 * abs(np.dot(p1 + p2, n))

# --- Output ---
print(f"60 degree domain pairs tested: {pair_count[1]}")
print(f"120 degree domain pairs tested: {pair_count[-1]}")
print(f"Model Q11, Q12, Q44: {Q11:.2f}, {Q12:.2f}, {Q44:.2f} m^4/C^2")
print(f"r from that model at P = 0.2 C/m^2: {ratio_by_P[0]:.4f}")
print(f"r from that model at P = 0.4 C/m^2: {ratio_by_P[1]:.4f}")
print(f"r for isotropic electrostriction: {isotropic_ratio:.4f}")
print("Example: rough potassium niobate values")
print(f"Edges Lp, Lt, Lc: {Lp:.4f}, {Lt:.4f}, {Lc:.4f} nm")
print(f"Pseudo-cubic equal edges: {pc_edge:.5f} nm")
print(f"Pseudo-cubic angle between them: {pc_angle:.3f} deg")
print(f"Equal-volume cubic reference edge: {a_cubic:.5f} nm")
print(f"Strain e11: {e1[0, 0]:.6f}")
print(f"Strain e12: {d:.6f}")
print(f"Strain e33: {e1[2, 2]:.6f}")
print(f"s = e11 - e33: {s:.6f}")
print(f"g = sqrt(s^2 + 2 d^2): {g:.6f}")
print(f"r, small strain: {r_small:.4f}")
print(f"r, finite strain: {r:.4f}")
print(f"Unit normal: {n[0]:.4f}, {n[1]:.4f}, {n[2]:.4f}")
print(f"Angle from (101), small strain: {np.degrees(angle_small):.2f} deg")
print(f"Angle from (101), finite strain: {np.degrees(angle_S):.2f} deg")
print(f"Same angle in the deformed crystal: {np.degrees(deformed_angle):.2f} deg")
print(f"Shear across wall, finite strain: {shear:.5f}")
print(f"Shear across wall, 2g: {2 * g:.5f}")
print(f"Relative rotation, finite strain: {np.degrees(rotation):.3f} deg")
print(f"Relative rotation, g: {np.degrees(g):.3f} deg")
print(f"Angle between polarizations: {polar_angle:.2f} deg")
print(f"Polarization P0: {P0:.1f} uC/cm^2")
print(f"Normal polarization at S-wall: {P0 * np.dot(p1, n):.2f} uC/cm^2")
print(f"60 deg pair, charge on (1 0 -1), size: {charge_rejected:.2f} uC/cm^2")
print(f"60 deg pair, 1 deg tilt to (1 0 -1): {charge_tilted:.2f} uC/cm^2")
print(f"120 deg pair, charge on (1 r 1), size: {charge_120:.2f} uC/cm^2")
edge_change = 0.0005
for name, index in (("Lp", 0), ("Lt", 1), ("Lc", 2)):
    angles = []
    for sign in (-1, 1):
        edges = [Lp, Lt, Lc]
        edges[index] += sign * edge_change
        angles.append(np.degrees(tilt_from_101(exact_ratio(*edges))))
    print(f"Angle for {name} -/+ {edge_change:.4f} nm: "
          f"{angles[0]:.2f} / {angles[1]:.2f} deg")
print(f"Shear modulus G: {G / 1e9:.0f} GPa")
print(f"Mismatch shear on (101): {g * np.sin(angle_small):.5f}")
print(f"Elastic energy density on (101): {energy_101 / 1e6:.3f} MJ/m^3")
print(f"Assumed wall-energy slope: {wall_slope * 1e3:.0f} mJ/m^2 per rad")
print(f"Wall shift, total thickness 1000 nm: {shifts[1e-6]:.3f} deg")
print(f"Wall shift, total thickness 20 nm: {shifts[20e-9]:.2f} deg")
print(f"Nearest plane, indices up to 4: "
      f"({low_index[0]} {low_index[1]} {low_index[0]})")
print(f"Its angle from the S-wall: {low_miss:.2f} deg")
print(f"Mean cells along [010] per (101) layer step: {1 / r:.2f}")
print("checks complete")
```

Running it gives:

```
60 degree domain pairs tested: 24
120 degree domain pairs tested: 24
Model Q11, Q12, Q44: 0.12, -0.05, 0.05 m^4/C^2
r from that model at P = 0.2 C/m^2: 0.2941
r from that model at P = 0.4 C/m^2: 0.2941
r for isotropic electrostriction: 2.0000
Example: rough potassium niobate values
Edges Lp, Lt, Lc: 0.5720, 0.5695, 0.3970 nm
Pseudo-cubic equal edges: 0.40358 nm
Pseudo-cubic angle between them: 89.749 deg
Equal-volume cubic reference edge: 0.40137 nm
Strain e11: 0.005497
Strain e12: 0.002202
Strain e33: -0.010900
s = e11 - e33: 0.016397
g = sqrt(s^2 + 2 d^2): 0.016690
r, small strain: 0.2686
r, finite strain: 0.2708
Unit normal: 0.6945, 0.1881, 0.6945
Angle from (101), small strain: 10.75 deg
Angle from (101), finite strain: 10.84 deg
Same angle in the deformed crystal: 10.76 deg
Shear across wall, finite strain: 0.03339
Shear across wall, 2g: 0.03338
Relative rotation, finite strain: 0.959 deg
Relative rotation, g: 0.956 deg
Angle between polarizations: 60.69 deg
Polarization P0: 40.0 uC/cm^2
Normal polarization at S-wall: 24.96 uC/cm^2
60 deg pair, charge on (1 0 -1), size: 40.00 uC/cm^2
60 deg pair, 1 deg tilt to (1 0 -1): 0.70 uC/cm^2
120 deg pair, charge on (1 r 1), size: 49.92 uC/cm^2
Angle for Lp -/+ 0.0005 nm: 8.94 / 12.61 deg
Angle for Lt -/+ 0.0005 nm: 13.28 / 8.49 deg
Angle for Lc -/+ 0.0005 nm: 10.10 / 11.70 deg
Shear modulus G: 80 GPa
Mismatch shear on (101): 0.00311
Elastic energy density on (101): 0.388 MJ/m^3
Assumed wall-energy slope: 10 mJ/m^2 per rad
Wall shift, total thickness 1000 nm: 0.026 deg
Wall shift, total thickness 20 nm: 1.29 deg
Nearest plane, indices up to 4: (4 1 4)
Its angle from the S-wall: 0.81 deg
Mean cells along [010] per (101) layer step: 3.69
checks complete
```
